**Rounding and the nearest periodic image in a 60° rhombic cell**

The program compares the distance obtained by rounding fractional coordinates $(s,t)$ with the smallest distance found by searching over lattice shifts. Here $a$ is the rhombus edge, $\gamma$ its angle, $c=\cos\gamma$ and $h$ the perpendicular width. For $(0.49, 0.49)$ with $a=1.2$ nm, rounding gives 1.018 nm, while two tied images lie at 0.600 nm. The program asserts that the failing area fraction agrees with $c/[2(1+c)]$ at 60°, 75°, 89° and 90°, and that at 60° no failure on the grid has a nearest distance below $h/2$. It also asserts that a search bounded by the rounded length and the cell widths finds the nearest distance in a strongly skewed basis, where a search over −1, 0, 1 sometimes fails. In a prism with 114 atoms, the uniform-density formula and random hard-core packings both give a loss of about 3.5 neighbours per atom within $a/2$. The last part shows the jump of the rounded distance at $s=1/2$ and estimates how readily thermal motion reaches that face.

## Check in Python

```python
"""
Result under test: rounding fractional coordinate differences gives the nearest
periodic image for all displacements only if the cell vectors are orthogonal.
In a 60-degree rhombus the displacement (0.49, 0.49) is a failure.

Symbols: a = rhombus edge, gamma = its angle, (s, t) = fractional coordinates,
h = perpendicular width of the cell, height = prism edge normal to the rhombus.
Rows of a cell matrix are the cell vectors; lengths are in nm unless noted.
"""
import itertools
import math
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12)


def rhombus(edge, degrees):
    g = math.radians(degrees)
    return edge * np.array([[1.0, 0.0], [math.cos(g), math.sin(g)]])


def rounded_length(frac, cell):
    return np.linalg.norm((frac - np.rint(frac)) @ cell, axis=-1)


def searched_length(frac, cell, reach):
    """Smallest length over all integer shifts from -reach to reach."""
    cart = frac @ cell
    best = np.full(cart.shape[:-1], np.inf)
    for shift in itertools.product(range(-reach, reach + 1), repeat=len(cell)):
        diff = cart - np.array(shift) @ cell
        best = np.minimum(best, np.sum(diff * diff, axis=-1))
    return np.sqrt(best)


# ---------- the displacement of the title, and one with a unique nearest image
a = 1.2
height = 1.2
cell2 = rhombus(a, 60)
h = 1 / np.linalg.norm(np.linalg.inv(cell2), axis=0).max()
print(f"rhombus edge a = {a:.3f} nm, prism height = {height:.3f} nm")
print(f"perpendicular width h = {h:.4f} nm, safe radius h/2 = {h/2:.4f} nm")
print(f"safe radius / a = {h/2/a:.4f}, half edge a/2 = {a/2:.4f} nm")
assert abs(h / 2 - math.sqrt(3) * a / 4) < 1e-12

title = np.array([0.49, 0.49])
second = np.array([0.49, 0.255])
for name, point in (("title", title), ("second", second)):
    print(f"{name} displacement (s, t) = ({point[0]:.3f}, {point[1]:.3f})")
    for shift in ((0, 0), (1, 0), (0, 1), (1, 1)):
        image = point - np.array(shift)
        length = np.linalg.norm(image @ cell2)
        s, t = image
        assert abs(length**2 - a**2 * (s*s + t*t + s*t)) < 1e-12
        print(f"  image ({s:+.3f}, {t:+.3f}): {length:.4f} nm = {length/a:.4f} a")
    true = searched_length(point, cell2, 4)
    wrong = rounded_length(point, cell2)
    assert wrong > true + 0.1
    print(f"  rounded {wrong:.4f} nm, nearest {true:.4f} nm, ratio {wrong/true:.4f}")
tie = [np.linalg.norm((title - np.array(n)) @ cell2) for n in ((1, 0), (0, 1))]
assert abs(tie[0] - tie[1]) < 1e-12
assert searched_length(second, cell2, 4) < a / 2

# ---------- failing fraction of the cell, by exhaustive search on a grid
m = 600
axis = (np.arange(m) + 0.5) / m - 0.5
grid = np.stack(np.meshgrid(axis, axis, indexing="ij"), axis=-1).reshape(-1, 2)
for degrees in (60, 75, 89, 90):
    cell = rhombus(1.0, degrees)
    r_round = rounded_length(grid, cell)
    r_true = searched_length(grid, cell, 2)
    fails = r_round > r_true + 1e-9
    c = math.cos(math.radians(degrees))
    formula = c / (2 * (1 + c))
    assert abs(fails.mean() - formula) < 3e-3   # grid edge error about 1/m
    if degrees == 89:
        assert fails.any()
    if degrees == 90:
        assert not fails.any()
    print(f"angle {degrees} deg: failing fraction grid {fails.mean():.4f},"
          f" formula {formula:.4f}")
    if degrees == 60:
        s, t = np.abs(grid[:, 0]), np.abs(grid[:, 1])
        same_sign = grid[:, 0] * grid[:, 1] > 0
        rule = same_sign & ((2*s + t > 1 + 1e-8) | (s + 2*t > 1 + 1e-8))
        assert np.array_equal(rule, fails)
        worst = (r_round / r_true).max()
        assert worst <= math.sqrt(3) + 1e-12 and worst > math.sqrt(3) - 0.01
        assert np.allclose(searched_length(grid, cell, 1), r_true, atol=1e-12)
        found = r_true < math.sqrt(3) / 4 - 1e-9
        assert not np.any(fails & found)
        assert not np.any(fails & (r_round < 0.5 - 1e-9))
        corner = np.array([0.5, 0.5])
        top = rounded_length(corner, cell) / searched_length(corner, cell, 2)
        assert abs(top - math.sqrt(3)) < 1e-12
        print(f"  largest ratio rounded/nearest, at the corner: {top:.4f}")

# ---------- bounded search in a strongly skewed basis of the same lattice
skew = np.array([cell2[0], cell2[1] + 3 * cell2[0]])
widths = 1 / np.linalg.norm(np.linalg.inv(skew), axis=0)
points = rng.uniform(-0.5, 0.5, (2000, 2))
in_reduced = points @ skew @ np.linalg.inv(cell2)
reference = searched_length(in_reduced - np.rint(in_reduced), cell2, 3)
bounded = []
for p in points:
    radius = np.linalg.norm(p @ skew)
    low = np.ceil(p - radius / widths - 1e-9).astype(int)
    high = np.floor(p + radius / widths + 1e-9).astype(int)
    n1, n2 = np.meshgrid(np.arange(low[0], high[0] + 1),
                         np.arange(low[1], high[1] + 1))
    shifts = np.stack([n1.ravel(), n2.ravel()], axis=1)
    bounded.append(np.linalg.norm((p - shifts) @ skew, axis=1).min())
assert np.allclose(bounded, reference, atol=1e-10)
short_search_fails = searched_length(points, skew, 1) > reference + 1e-9
assert short_search_fails.any()
print("skewed basis (a1, a2 + 3 a1): +-1 search fails for"
      f" {100*short_search_fails.mean():.0f} % of random displacements")

# ---------- neighbours lost in a three-dimensional prism
cell3 = np.zeros((3, 3))
cell3[:2, :2] = cell2
cell3[2, 2] = height
inverse3 = np.linalg.inv(cell3)
k = np.arange(200000) + 0.5
z = 1 - 2 * k / len(k)
phi = math.pi * (1 + math.sqrt(5)) * k
ring = np.sqrt(1 - z * z)
directions = np.stack([ring * np.cos(phi), ring * np.sin(phi), z], axis=1)
for r in (0.54, 0.57, 0.60):
    lost = (rounded_length(r * directions @ inverse3, cell3) > r + 1e-9).mean()
    formula = 2 * (1 - h / (2 * r))
    assert abs(lost - formula) < 2e-3
    print(f"lost fraction at r = {r:.2f} nm: directions {lost:.4f},"
          f" formula {formula:.4f}")

units = 38
atoms = 3 * units
volume = abs(np.linalg.det(cell3))
mass_hf, mass_o = 178.49, 15.999
density = units * (mass_hf + 2*mass_o) * const.atomic_mass * 1e3 / (volume*1e-21)
number_density = (atoms - 1) / volume
cut, d = a / 2, h / 2
lost_volume = 4 * math.pi / 3 * (cut - d)**2 * (2 * cut + d)
lost_atoms = number_density * lost_volume
all_atoms = number_density * 4 * math.pi / 3 * cut**3
print(f"HfO2 units {units}, atoms {atoms}, volume {volume:.4f} nm^3")
print(f"mass density = {density:.2f} g/cm^3")
print(f"density of other atoms (N-1)/V = {number_density:.2f} nm^-3")
print(f"lost volume within a/2 = {lost_volume:.5f} nm^3")
print(f"uniform estimate within a/2: {all_atoms:.2f} neighbours per atom,"
      f" {lost_atoms:.2f} lost")

# Random hard-core packings; the core is below the safe radius, so rounding
# is allowed while building them, and this is verified by the full search.
core = 0.18
samples = 30
first, other = np.triu_indices(atoms, 1)
true_pairs = round_pairs = 0
for _ in range(samples):
    placed = np.empty((atoms, 3))
    count = 0
    for attempt in range(200000):
        trial = rng.random(3)
        if count == 0 or rounded_length(placed[:count] - trial, cell3).min() > core:
            placed[count] = trial
            count += 1
            if count == atoms:
                break
    assert count == atoms
    diff = placed[first] - placed[other]
    r_true = searched_length(diff, cell3, 2)
    r_round = rounded_length(diff, cell3)
    assert r_true.min() > core
    assert np.all(r_round >= r_true - 1e-12)
    true_pairs += np.sum(r_true < cut)
    round_pairs += np.sum(r_round < cut)
per_atom = 2 / (atoms * samples)
packing_lost = (true_pairs - round_pairs) * per_atom
# about 6000 lost pairs: 1-2 % counting noise, plus weak hard-core correlations
assert abs(packing_lost / lost_atoms - 1) < 0.06
print(f"hard-core packings: {samples} samples, core {core:.2f} nm")
print(f"  neighbours within a/2: true {true_pairs*per_atom:.2f},"
      f" rounded {round_pairs*per_atom:.2f}, lost {packing_lost:.2f}")
print("effect on the loss of a 20 % deviation from uniform density:"
      f" at most {0.2*lost_atoms:.2f} neighbours")

# ---------- jump of the rounded distance, and thermal motion
eps = 1e-7
before, after = np.array([0.5 - eps, 0.49]), np.array([0.5 + eps, 0.49])
jump = [float(rounded_length(p, cell2)) for p in (before, after)]
smooth = [float(searched_length(p, cell2, 3)) for p in (before, after)]
assert jump[0] - jump[1] > 0.3 and abs(smooth[0] - smooth[1]) < 1e-6
print(f"crossing s = 1/2 at t = 0.49: rounded {jump[0]:.4f} -> {jump[1]:.4f} nm,"
      f" nearest stays {smooth[0]:.4f} nm")

temperature, quantum_mev = 300.0, 40.0
quantum = quantum_mev * 1e-3 * const.e
kt = const.k * temperature
mass = mass_o * const.atomic_mass
u2 = const.hbar**2 / (2 * mass * quantum) / math.tanh(quantum / (2 * kt))
levels = np.arange(200)
weights = np.exp(-levels * quantum / kt)
u2_sum = const.hbar**2 / (mass*quantum) * np.sum((levels+0.5)*weights)/weights.sum()
assert abs(u2 / u2_sum - 1) < 1e-10
u = math.sqrt(u2) * 1e9
relative = math.sqrt(2) * u
gap = (0.5 - title[0]) * h
crossing = 0.5 * math.erfc(gap / (relative * math.sqrt(2)))
samples_1d = rng.normal(0.0, relative, (400000, 1)) * np.array([[1.0, 0.0]])
normal = np.linalg.inv(cell2)[:, 0] * h
moved = title @ cell2 + samples_1d[:, :1] * normal
beyond = ((moved @ np.linalg.inv(cell2))[:, 0] > 0.5).mean()
assert abs(beyond - crossing) < 4e-3
print(f"Einstein oxygen, {quantum_mev:.0f} meV, {temperature:.0f} K:"
      f" rms motion per axis {u:.4f} nm")
print(f"rms relative motion of two such atoms along one axis {relative:.4f} nm")
print(f"distance from title displacement to face s = 1/2: {gap:.4f} nm")
print(f"probability of being beyond that face: {crossing:.3f}")

print("ALL CHECKS PASSED")
```

Running it gives:

```
rhombus edge a = 1.200 nm, prism height = 1.200 nm
perpendicular width h = 1.0392 nm, safe radius h/2 = 0.5196 nm
safe radius / a = 0.4330, half edge a/2 = 0.6000 nm
title displacement (s, t) = (0.490, 0.490)
  image (+0.490, +0.490): 1.0184 nm = 0.8487 a
  image (-0.510, +0.490): 0.6004 nm = 0.5003 a
  image (+0.490, -0.510): 0.6004 nm = 0.5003 a
  image (-0.510, -0.510): 1.0600 nm = 0.8833 a
  rounded 1.0184 nm, nearest 0.6004 nm, ratio 1.6964
second displacement (s, t) = (0.490, 0.255)
  image (+0.490, +0.255): 0.7870 nm = 0.6558 a
  image (-0.510, +0.255): 0.5300 nm = 0.4417 a
  image (+0.490, -0.745): 0.7870 nm = 0.6558 a
  image (-0.510, -0.745): 1.3118 nm = 1.0932 a
  rounded 0.7870 nm, nearest 0.5300 nm, ratio 1.4848
angle 60 deg: failing fraction grid 0.1667, formula 0.1667
  largest ratio rounded/nearest, at the corner: 1.7321
angle 75 deg: failing fraction grid 0.1028, formula 0.1028
angle 89 deg: failing fraction grid 0.0086, formula 0.0086
angle 90 deg: failing fraction grid 0.0000, formula 0.0000
skewed basis (a1, a2 + 3 a1): +-1 search fails for 19 % of random displacements
lost fraction at r = 0.54 nm: directions 0.0755, formula 0.0755
lost fraction at r = 0.57 nm: directions 0.1768, formula 0.1768
lost fraction at r = 0.60 nm: directions 0.2679, formula 0.2679
HfO2 units 38, atoms 114, volume 1.4965 nm^3
mass density = 8.88 g/cm^3
density of other atoms (N-1)/V = 75.51 nm^-3
lost volume within a/2 = 0.04654 nm^3
uniform estimate within a/2: 68.32 neighbours per atom, 3.51 lost
hard-core packings: 30 samples, core 0.18 nm
  neighbours within a/2: true 67.91, rounded 64.40, lost 3.51
effect on the loss of a 20 % deviation from uniform density: at most 0.70 neighbours
crossing s = 1/2 at t = 0.49: rounded 1.0289 -> 0.5941 nm, nearest stays 0.5941 nm
Einstein oxygen, 40 meV, 300 K: rms motion per axis 0.0071 nm
rms relative motion of two such atoms along one axis 0.0100 nm
distance from title displacement to face s = 1/2: 0.0104 nm
probability of being beyond that face: 0.150
ALL CHECKS PASSED
```
